# Steady Solute Profile Ahead of a Planar Solidification Front: a program that tests the result

```python
# Result under test: ahead of a planar front freezing steadily at speed V,
#   C(z) = C0 * [1 + ((1-k)/k) * exp(-V z / D)]
# z: distance into the liquid from the front; C0: concentration far ahead;
# D: solute diffusivity in the liquid; k: solid/liquid concentration ratio
# at the front. No convection, no solid diffusion, equal densities.
# Working units: nm, ns, cm^-3 (1 nm/ns = 1 m/s). In the relaxation and
# ripple calculations lengths are in D/V, times in D/V^2, and C0 = 1.
import numpy as np
from scipy.integrate import quad, solve_bvp
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu


def profile(z, far, ratio, speed, diffusivity):
    return far * (1 + (1 - ratio) / ratio * np.exp(-speed * z / diffusivity))


def relax(ratio, slope=0.0, t_end=60.0, dt=0.01, h=0.025, length=25.0):
    """Conservative finite volumes in the frame of the front.
    Starts from the undisturbed melt 1 + slope*z; returns cell centres,
    final liquid concentration, times, and concentration of frozen solid."""
    n = int(round(length / h))
    z = (np.arange(n) + 0.5) * h
    right, left = 1 / h + 0.5, -1 / h + 0.5
    main = np.full(n, (left - right) / h)
    upper = np.full(n - 1, right / h)
    lower = np.full(n - 1, -left / h)
    # solute leaving through the front is ratio * (extrapolated liquid value)
    main[0] = (left - 1.5 * ratio) / h
    upper[0] = (right + 0.5 * ratio) / h
    # far wall: prescribed concentration of the undisturbed melt
    main[-1] = (-2 / h - right) / h
    wall_factor = (2 / h + 1) / h
    operator = diags([lower, main, upper], [-1, 0, 1])
    solver = splu((identity(n) - dt * operator).tocsc())
    c = 1 + slope * z
    times = dt * np.arange(1, int(round(t_end / dt)) + 1)
    solid = np.empty(len(times))
    for i, t in enumerate(times):
        rhs = c.copy()
        rhs[-1] += dt * wall_factor * (1 + slope * (length + t))
        c = solver.solve(rhs)
        solid[i] = ratio * (1.5 * c[0] - 0.5 * c[1])
    return z, c, times, solid


# ---- example: rough values for laser-melted silicon with a heavy dopant
V = 4.0                   # nm/ns
D_cm2_s = 2e-4
D = D_cm2_s * 1e14 / 1e9  # nm^2/ns
k = 0.25
C0 = 2e19                 # cm^-3
melt_depth = 200.0        # nm
delta = D / V


def liquid(z):
    return profile(z, C0, k, V, D)


# ---- relaxation from a uniform melt must end on the derived profile
worst = 0.0
for ratio in (0.25, 0.6, 1.5):
    z, c, times, solid = relax(ratio)
    error = np.max(np.abs(c - profile(z, 1.0, ratio, 1.0, 1.0)))
    worst = max(worst, error)
    assert error < 3e-3          # second-order grid error plus late transient
    assert abs(solid[-1] - 1) < 1e-3
    missing = np.sum(1 - solid) * (times[1] - times[0])
    assert abs(missing - (1 - ratio) / ratio) < 1e-2
    if ratio == k:
        missing_example = missing
        x95, x99 = np.interp([0.95, 0.99], solid, times)
_, _, times_c, solid_c = relax(k, dt=0.02, h=0.05)
assert abs(np.interp(0.95, solid_c, times_c) / x95 - 1) < 0.01

# ---- diffusion equation in the laboratory frame, by finite differences
x, t, dx, dtime = 17.0, 2.0, 0.01, 0.001


def lab(position, time):
    return liquid(position - V * time)


rate = (lab(x, t + dtime) - lab(x, t - dtime)) / (2 * dtime)
spread = D * (lab(x + dx, t) - 2 * lab(x, t) + lab(x - dx, t)) / dx**2
assert abs(rate / spread - 1) < 1e-4

# ---- global balance: loss of the liquid equals gain of the solid
wall = 500.0


def liquid_content(time):
    front = V * time
    middle = front + 60.0
    near = quad(lambda s: lab(s, time) / C0, front, middle)[0]
    return near + quad(lambda s: lab(s, time) / C0, middle, wall)[0]


loss = liquid_content(1.0) - liquid_content(6.0)
gain = V * 5.0 * k * liquid(0.0) / C0
assert abs(loss / gain - 1) < 1e-6

# ---- stored excess, by quadrature
excess_nm = quad(lambda s: liquid(s) / C0 - 1, 0, 40 * delta)[0]
assert abs(excess_nm / ((1 - k) / k * delta) - 1) < 1e-6

# ---- melt with a concentration gradient: lag of the solid profile
scale = 100.0             # nm over which the background changes by C0
slope = delta / scale
_, _, times_g, solid_g = relax(k, slope=slope)
lag = times_g[-1] - (solid_g[-1] - 1) / slope
assert abs(lag - (1 - 2 * k) / k) < 0.02

# ---- static ripple on the front: response from a boundary-value solver
responses = []
for q in (0.05, 0.2, 0.5, 1.0, 3.0):
    mesh = np.linspace(0, 25, 500)
    guess = np.vstack([np.exp(-mesh), -np.exp(-mesh)])
    result = solve_bvp(
        lambda s, y: np.vstack([y[1], -y[1] + q**2 * y[0]]),
        lambda a, b: np.array([a[1] + (1 - k) * a[0] + (1 - k), b[0]]),
        mesh, guess, tol=1e-7, max_nodes=50000)
    assert result.success
    base_gradient = -(1 - k) / k
    response = (result.sol(0.0)[0] + base_gradient) / base_gradient
    p = 0.5 + np.sqrt(0.25 + q**2)
    assert abs(response - (p - 1) / (p - 1 + k)) < 1e-5
    responses.append(response / q**2)
assert max(responses) < 1 / k
assert abs(responses[0] * k - 1) < 0.02   # long waves approach the bound

# ---- sizes of neglected effects, rough silicon values
atoms = 5e22              # cm^-3
liquidus_slope = 1000.0   # K per unit atomic fraction, about twice equilibrium
capillary = 140.0         # K nm
x0 = C0 / atoms
V_stable = D * liquidus_slope * x0 * (1 - k) / (k**2 * capillary)
assert V > V_stable
rho_solid, rho_liquid = 2.33, 2.57        # g/cm^3
delta_density = D / (V * rho_solid / rho_liquid)
V_d = V * (1 - k) / k
k_fast = 1.1 * V / (1.1 * V + V_d)
freeze_time = melt_depth / V
D_solid_cm2_s = 1e-11
solid_spread = np.sqrt(2 * D_solid_cm2_s * 1e5 * freeze_time)
flow, flow_width = 1.0, 1e6               # nm/ns, nm
normal_flow = flow * delta / flow_width
spacing = 0.235           # nm

print("INPUTS (rough, laser-melted silicon with heavy dopant)")
print(f"front speed V = {V:.1f} m/s")
print(f"liquid diffusivity D = {D_cm2_s:.1e} cm2/s = {D:.1f} nm2/ns")
print(f"partition coefficient k = {k:.2f}")
print(f"far concentration C0 = {C0:.2e} cm^-3")
print(f"melt depth = {melt_depth:.0f} nm")
print("PROFILE")
print(f"layer thickness D/V = {delta:.2f} nm")
print(f"amplitude (1-k)/k = {(1 - k) / k:.2f}")
for distance in (0, 5, 10, 20, 30):
    print(f"C at z = {distance:2d} nm: {liquid(distance):.3e} cm^-3")
print(f"solid concentration = {k * liquid(0.0):.3e} cm^-3")
print(f"excess falls to 1% of C0 at z = "
      f"{delta * np.log(100 * (1 - k) / k):.1f} nm")
print(f"rejected flux = {V * 100 * (1 - k) * liquid(0.0):.2e} cm^-2 s^-1")
print(f"stored excess = {excess_nm * 1e-7 * C0:.2e} cm^-2")
print(f"stored excess / C0 = {excess_nm:.2f} nm")
print("RELAXATION FROM A UNIFORM MELT")
print(f"largest profile error, k = 0.25, 0.6, 1.5: {worst:.1e} C0")
print(f"solute missing from solid / C0 = {missing_example * delta:.2f} nm")
print(f"solid reaches 95% of C0 after {x95 * delta:.1f} nm")
print(f"solid reaches 99% of C0 after {x99 * delta:.1f} nm")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"background scale = {scale:.0f} nm")
print(f"lag of solid profile, computed = {lag * delta:.2f} nm")
print(f"resulting shift of solid value = {100 * lag * slope:.1f} % of C0")
print(f"atom density = {atoms:.1e} cm^-3")
print(f"atomic fraction: far {100 * x0:.3f} %, front {100 * x0 / k:.3f} %")
print(f"liquidus slope size = {liquidus_slope:.0f} K per atomic fraction")
print(f"capillary coefficient = {capillary:.0f} K nm")
print(f"isothermal static ripples, k fixed: suppressed above V = {V_stable:.2f} m/s")
print(f"densities: solid {rho_solid:.2f}, liquid {rho_liquid:.2f} g/cm3")
print(f"layer thickness with density change = {delta_density:.2f} nm")
print(f"growth-model speed Vd = {V_d:.1f} m/s")
print(f"k if V rises by 10% = {k_fast:.3f}")
print(f"front concentration then changes by {100 * (k / k_fast - 1):.1f} %")
print(f"freezing time = {freeze_time:.0f} ns")
print(f"solid diffusivity = {D_solid_cm2_s:.0e} cm2/s")
print(f"solid diffusion spread = {solid_spread:.3f} nm")
print(f"surface flow = {flow:.0f} m/s over {flow_width * 1e-6:.0f} mm")
print(f"normal flow across layer = {normal_flow:.1e} m/s")
print(f"atomic spacing = {spacing:.3f} nm")
print(f"layer thickness / atomic spacing = {delta / spacing:.0f}")
print("every check passed")
```

It prints:

```
INPUTS (rough, laser-melted silicon with heavy dopant)
front speed V = 4.0 m/s
liquid diffusivity D = 2.0e-04 cm2/s = 20.0 nm2/ns
partition coefficient k = 0.25
far concentration C0 = 2.00e+19 cm^-3
melt depth = 200 nm
PROFILE
layer thickness D/V = 5.00 nm
amplitude (1-k)/k = 3.00
C at z =  0 nm: 8.000e+19 cm^-3
C at z =  5 nm: 4.207e+19 cm^-3
C at z = 10 nm: 2.812e+19 cm^-3
C at z = 20 nm: 2.110e+19 cm^-3
C at z = 30 nm: 2.015e+19 cm^-3
solid concentration = 2.000e+19 cm^-3
excess falls to 1% of C0 at z = 28.5 nm
rejected flux = 2.40e+22 cm^-2 s^-1
stored excess = 3.00e+13 cm^-2
stored excess / C0 = 15.00 nm
RELAXATION FROM A UNIFORM MELT
largest profile error, k = 0.25, 0.6, 1.5: 6.6e-04 C0
solute missing from solid / C0 = 15.00 nm
solid reaches 95% of C0 after 62.1 nm
solid reaches 99% of C0 after 104.7 nm
NEGLECTED EFFECTS (rough inputs)
background scale = 100 nm
lag of solid profile, computed = 10.00 nm
resulting shift of solid value = 10.0 % of C0
atom density = 5.0e+22 cm^-3
atomic fraction: far 0.040 %, front 0.160 %
liquidus slope size = 1000 K per atomic fraction
capillary coefficient = 140 K nm
isothermal static ripples, k fixed: suppressed above V = 0.69 m/s
densities: solid 2.33, liquid 2.57 g/cm3
layer thickness with density change = 5.52 nm
growth-model speed Vd = 12.0 m/s
k if V rises by 10% = 0.268
front concentration then changes by -6.8 %
freezing time = 50 ns
solid diffusivity = 1e-11 cm2/s
solid diffusion spread = 0.010 nm
surface flow = 1 m/s over 1 mm
normal flow across layer = 5.0e-06 m/s
atomic spacing = 0.235 nm
layer thickness / atomic spacing = 21
every check passed
```
